# Matrix elements between nonorthogonal Slater determinants by singular value pairing, part 2

The problem is to evaluate matrix elements between determinants $|A\rangle=|a_1\cdots a_N|$ and $|B\rangle=|b_1\cdots b_N|$ whose spin orbitals need not be orthogonal. Hartree atomic units are used, with $S_{ij}=\langle a_i|b_j\rangle$, $\hat h=\sum_{k}h(k)$, $\hat g=\sum_{k<l}g(k,l)$, $g(k,l)=g(l,k)$ and $\hat H=E_{\rm nuc}+\hat h+\hat g$. With $\langle pq|rs\rangle=\iint p^*(x_1)q^*(x_2)\,g(1,2)\,r(x_1)s(x_2)\,dx_1dx_2$ and $\langle pq\|rs\rangle=\langle pq|rs\rangle-\langle pq|sr\rangle$, define, by linearity in each argument,

$$\operatorname{tr}\big(h\,|b\rangle\langle a|\big)=\langle a|h|b\rangle,\qquad G\big(|b\rangle\langle a|,\;|b'\rangle\langle a'|\big)=\langle aa'\|bb'\rangle,\tag{2}$$

Lemma 1, for $\hat O$ unchanged by relabelling the electrons, reduces the defining double sum over permutations to

$$\langle A|\hat O|B\rangle=\sum_P\operatorname{sgn}P\;\big\langle a_1(1)\cdots a_N(N)\big|\hat O\big|b_{P1}(1)\cdots b_{PN}(N)\big\rangle.\tag{8}$$

$$\langle A|B\rangle=\sum_P\operatorname{sgn}P\prod_iS_{i,Pi}=\det S.\tag{9}$$

Lemma 2: if $a'_i=\sum_ja_jX_{ji}$, then $|a'_1\cdots a'_N|=\det X\;|a_1\cdots a_N|$.

The singular value decomposition $S=U\operatorname{diag}(s_1,\dots,s_N)V^\dagger$, where $U$ has columns $u_i$, defines

$$\tilde a_i=\sum_j a_jU_{ji},\qquad \tilde b_i=\sum_j b_jV_{ji},\qquad \eta=\det U\,(\det V)^*.\tag{3}$$

With $\tilde h_{ii}=\langle\tilde a_i|h|\tilde b_i\rangle$, for any rank,

$$\langle A|B\rangle=\eta\prod_k s_k,\tag{4}$$

$$\langle A|\hat h|B\rangle=\eta\sum_i\tilde h_{ii}\prod_{k\ne i}s_k,\tag{5}$$

$$\langle A|\hat g|B\rangle=\eta\sum_{i<j}\langle\tilde a_i\tilde a_j\|\tilde b_i\tilde b_j\rangle\prod_{k\ne i,j}s_k.\tag{6}$$

Write $I_{ij}=\langle\tilde a_i\tilde a_j\|\tilde b_i\tilde b_j\rangle$; then $I_{ii}=0$ and $I_{ij}=I_{ji}$. If $m$ of the $s_i$ are zero, with indices $z_1,\dots,z_m$, then

$$\tilde S=\eta\prod_{s_i>0}s_i,\qquad W=\sum_{s_i>0}\frac{|\tilde b_i\rangle\langle\tilde a_i|}{s_i},\qquad P_n=|\tilde b_{z_n}\rangle\langle\tilde a_{z_n}|.\tag{7}$$

| $m$ | $\langle A\vert B\rangle$ | $\langle A\vert\hat h\vert B\rangle$ | $\langle A\vert\hat g\vert B\rangle$ |
|---|---|---|---|
| 0 | $\tilde S$ | $\tilde S\operatorname{tr}hW$ | $\tfrac12\tilde S\,G(W,W)$ |
| 1 | 0 | $\tilde S\operatorname{tr}hP_1$ | $\tilde S\,G(P_1,W)$ |
| 2 | 0 | 0 | $\tilde S\,G(P_1,P_2)$ |
| $\ge3$ | 0 | 0 | 0 |

For $m=1$, with $\operatorname{tr}(F[W]X)=\operatorname{tr}hX+G(X,W)$ for all $X$,

$$\langle A|\hat H|B\rangle=\tilde S\,\langle\tilde a_z|F[W]|\tilde b_z\rangle.\tag{11}$$

Part (c), still to be proved, states that with $M$ basis functions whose integrals are at hand, one Hamiltonian element costs $O(N^3+NM^2+M^4)$ operations.

## Uniqueness, cofactors and the meaning of $W$

The decomposition is not unique: phases can be moved, equal singular values allow joint rotations, and the two null spaces may be rotated independently. The left sides of (4)–(6) do not refer to $U$ or $V$, and the proof holds for any valid choice, so the right sides are independent of the choice. It is still useful to see the cancellation, because the separate factors are not invariant. For $m=1$, let $u_z\to e^{i\alpha}u_z$. Then $\det U$, $\eta$ and $\tilde S$ gain $e^{i\alpha}$, while $P_1$ contains the bra $\langle\tilde a_z|$ and gains $e^{-i\alpha}$. For $m=2$, note that $I_{z_1z_2}=\langle\,|\tilde a_{z_1}\tilde a_{z_2}|\;|g|\;|\tilde b_{z_1}\tilde b_{z_2}|\,\rangle$ is an element between two-electron determinants, by Lemma 1 with $N=2$. Mixing the two null columns of $U$ by a unitary $X$ and those of $V$ by a unitary $Y$ multiplies it by $(\det X)^*\det Y$, by Lemma 2, and multiplies $\eta$ by $\det X(\det Y)^*$. The product of the two factors is one. When $m\ge1$ the phase of $\tilde S$ and the phase of the integral it multiplies have no separate meaning. For given orbitals their moduli and the operator $W$ do not depend on the choice of decomposition. They do depend on the orbitals: for $m\ge1$ a nonunitary mixing of unit determinant leaves $|A\rangle$ and the complete product unchanged but in general changes $|\tilde S|$, the integral and $W$. These separate quantities belong to the two occupied subspaces only when each set is orthonormal within itself.

**Lemma 4.** Let $\operatorname{cof}_{ij}$ be the cofactors of $S$, $\operatorname{adj}S$ the matrix with $(\operatorname{adj}S)_{ji}=\operatorname{cof}_{ij}$, and $h_{ij}=\langle a_i|h|b_j\rangle$. Then $\langle A|\hat h|B\rangle=\sum_{ij}h_{ij}\operatorname{cof}_{ij}$ and, for any rank,

$$\operatorname{adj}S=\eta\,V\operatorname{diag}\Big(\prod_{k\ne i}s_k\Big)U^\dagger.\tag{12}$$

*Proof.* Lemma 1 in the original orbitals gives $\sum_i\sum_P\operatorname{sgn}P\,h_{i,Pi}\prod_{k\ne i}S_{k,Pk}$. Collect the permutations with $Pi=j$. The coefficient of $h_{ij}$ is $\sum_{P:Pi=j}\operatorname{sgn}P\prod_{k\ne i}S_{k,Pk}$, which is the coefficient of $S_{ij}$ in (9), and that coefficient is the cofactor. For (12), take first all $s_i>0$. Then $\operatorname{adj}S=\det S\;S^{-1}$ with $S^{-1}=V\operatorname{diag}(1/s_i)U^\dagger$ and $\det S=\eta\prod_ks_k$, and the product is (12). At fixed $U$ and $V$ both sides are polynomials in the $s_i$, hence continuous, so the equality extends to the limit where some $s_i$ reach zero. $\square$

The two one-electron formulas agree: $\sum_{ij}h_{ij}(\operatorname{adj}S)_{ji}=\operatorname{tr}(h\operatorname{adj}S)=\eta\sum_i(U^\dagger hV)_{ii}\prod_{k\ne i}s_k$, and $(U^\dagger hV)_{ii}=\tilde h_{ii}$. Pairing is a unitary change of orbitals that makes the cofactor matrix diagonal; nonunitary mixings that make $S$ diagonal do so as well. By (12) its rank is $N$, $1$ and $0$ for $m=0$, $m=1$ and $m\ge2$. The Löwdin cofactor formula is itself polynomial in cost, since there are $N^2$ first-order minors at $O(N^3)$ each, and the same collection of terms for $\hat g$ gives $O(N^4)$ second-order minors. The factorial was never forced; pairing lowers the power and handles singular $S$, where $S^{-1}$ does not exist.

For $m=0$, write the orbital sets as rows of kets, so that $a^\dagger b=S$. Then

$$W=b\,V\operatorname{diag}(1/s_i)U^\dagger a^\dagger=b\,S^{-1}a^\dagger=\sum_{ij}|b_i\rangle(S^{-1})_{ij}\langle a_j|.$$

It follows that $W^2=bS^{-1}SS^{-1}a^\dagger=W$ and $\operatorname{tr}W=\sum_i s_i/s_i=N$. Thus $W$ is a projector onto the occupied space of $B$, but an oblique one, and it is not Hermitian unless the two spaces coincide. Since $\langle A|\hat h|B\rangle/\langle A|B\rangle=\operatorname{tr}hW$ for every $h$, $W$ is the one-particle transition density divided by the overlap. The ratio

$$\frac{\langle A|\hat H|B\rangle}{\langle A|B\rangle}=E_{\rm nuc}+\operatorname{tr}hW+\tfrac12G(W,W)\tag{13}$$

is the Hartree–Fock energy functional evaluated at $W$. If $A$ and $B$ span the same occupied space, Lemma 2 makes $|B\rangle$ a multiple of $|A\rangle$ and the ratio is the energy of the determinant. If the spaces differ, it is not an expectation value and obeys no variational bound.

## Spin and basis-function form

Let every spin orbital have pure spin $\tau=\alpha$ or $\beta$, let both determinants have the same numbers $N_\alpha,N_\beta$, and order each with all $\alpha$ orbitals before all $\beta$ orbitals. Bringing a determinant into this order may cost a sign, which must be kept. Orbitals of opposite spin are orthogonal, so $S=S^\alpha\oplus S^\beta$. Separate decompositions of the blocks give $U=U^\alpha\oplus U^\beta$ and $V=V^\alpha\oplus V^\beta$. The determinant of a block-diagonal matrix is the product of the block determinants, so $\eta=\eta_\alpha\eta_\beta$, and $m=m_\alpha+m_\beta$. Each pair $(\tilde a_i,\tilde b_i)$ has one spin.

Expand the spatial parts in basis functions $\chi_\mu$, $\mu=1,\dots,M$, with overlap matrix $\Omega_{\mu\nu}=\langle\chi_\mu|\chi_\nu\rangle$. With coefficient matrices $C_A^\tau$, $C_B^\tau$ of size $M\times N_\tau$, one has $S^\tau=C_A^{\tau\dagger}\,\Omega\,C_B^\tau$. An operator $|b\rangle\langle a|$ of spin $\tau$ is $\sum_{\nu\mu}|\chi_\nu\rangle X^\tau_{\nu\mu}\langle\chi_\mu|$ with $X^\tau_{\nu\mu}=b_\nu a_\mu^*$. For spin-free $h$ and $g$, with $(\mu\nu|\lambda\sigma)=\iint\chi_\mu^*(1)\chi_\nu(1)\,g\,\chi^*_\lambda(2)\chi_\sigma(2)$, take $X=|b\rangle\langle a|$ and $Y=|b'\rangle\langle a'|$. The direct integral has $a,b$ on electron 1 and $a',b'$ on electron 2, and the spin sums give one:

$$\langle aa'|bb'\rangle=\sum(\mu\nu|\lambda\sigma)\,a_\mu^*b_\nu\,a'^*_\lambda b'_\sigma=\sum(\mu\nu|\lambda\sigma)X_{\nu\mu}Y_{\sigma\lambda}.$$

The exchange integral has $a,b'$ on electron 1 and $a',b$ on electron 2, and vanishes unless the two pairs have the same spin:

$$\langle aa'|b'b\rangle=\delta_{\tau\tau'}\sum(\mu\nu|\lambda\sigma)\,a_\mu^*b'_\nu\,a'^*_\lambda b_\sigma=\delta_{\tau\tau'}\sum(\mu\nu|\lambda\sigma)X_{\sigma\mu}Y_{\nu\lambda}.$$

By bilinearity, with $X^t=X^\alpha+X^\beta$,

$$\operatorname{tr}hX=\sum_{\mu\nu}h_{\mu\nu}X^t_{\nu\mu},\qquad G(X,Y)=\sum_{\mu\nu\lambda\sigma}(\mu\nu|\lambda\sigma)\Big[X^t_{\nu\mu}Y^t_{\sigma\lambda}-\sum_\tau X^\tau_{\sigma\mu}Y^\tau_{\nu\lambda}\Big].\tag{14}$$

The basis overlap $\Omega$ enters only through $S^\tau$. If $m=2$ with one zero in each spin, $P_1$ and $P_2$ have different spins and the element is a single Coulomb-type integral times $\tilde S$.

*The matrix $W$ must not be symmetrized.* Equation (14) has the form of a Coulomb and exchange build, but $W$, unlike a real Hartree–Fock density, is not symmetric in general. For real functions write $W=W^s+W^a$, symmetric plus antisymmetric. The Coulomb term does not see $W^a$, because $(\mu\nu|\lambda\sigma)$ is symmetric in $\mu\nu$ and in $\lambda\sigma$. In the exchange term $\sum(\mu\nu|\lambda\sigma)W_{\sigma\mu}W_{\nu\lambda}$ the cross terms cancel: the renaming $\mu\leftrightarrow\sigma$, $\nu\leftrightarrow\lambda$ leaves the integral unchanged and reverses the sign of $W^s_{\sigma\mu}W^a_{\nu\lambda}$. The product $W^a_{\sigma\mu}W^a_{\nu\lambda}$ is even under that renaming and does not cancel. Symmetrizing $W$ loses it.

*Unequal spin projections.* If $N_\alpha^A-N_\alpha^B=\Delta\ne0$, the blocks are rectangular, and $\operatorname{rank}S\le\min(N^A_\alpha,N^B_\alpha)+\min(N^A_\beta,N^B_\beta)=N-|\Delta|$. So $m\ge|\Delta|$. A spin-free operator commutes with $\hat S_z$ and has no element between different eigenvalues. A spin-dependent operator such as spin–orbit coupling can have one; the theorem applies in its spin-orbital form, while (14) does not.

## Proof of part (c)

Forming $S^\tau$ takes $O(NM^2)$ operations for $\Omega C_B$ and $O(N^2M)$ for the second product. The decomposition is a Hermitian eigenvalue problem or its direct equivalent, $O(N^3)$ to fixed precision, and $\det U$, $\det V$ are $O(N^3)$. Rotating the coefficients takes $O(N^2M)$ and forming $W$ takes $O(NM^2)$. The trace in (14) takes $M^2$ steps. For $G$, contract one matrix with the integrals first, $J_{\mu\nu}=\sum_{\lambda\sigma}(\mu\nu|\lambda\sigma)Y^t_{\sigma\lambda}$ and $K^\tau_{\mu\sigma}=\sum_{\nu\lambda}(\mu\nu|\lambda\sigma)Y^\tau_{\nu\lambda}$, each $M^4$ steps, and then take the $M^2$ traces with $X$. Every row of the table needs at most one evaluation of $G$. Since $N(N-M)^2\ge0$ gives $N^2M\le\tfrac12(N^3+NM^2)$, the total is $O(N^3+NM^2+M^4)$. $\square$

For $N=12$ and $M=10$ the defining double sum has $(12!)^2=2.294\times10^{17}$ terms, Lemma 1 leaves $12!=479\,001\,600$, and spin orthogonality with six electrons of each spin leaves $(6!)^2=518\,400$. Pairing needs $N^3=1728$, $NM^2=1200$ and $M^4=10\,000$, apart from prefactors. These counts refer to different elementary operations and compare only in order of magnitude. At $N=100$, $\log_{10}100!=157.97$ while $N^3=10^6$.

*What remains expensive.* A perfect-pairing valence-bond structure with $n$ singlet-coupled pairs has the spin factor $\prod(\alpha\beta-\beta\alpha)$ over the pairs. Each factor has two terms, so the structure expands into $2^n$ determinants: 16 for four pairs and $1\,048\,576$ for twenty. Evaluated determinant by determinant, its energy needs of order $4^n$ elements. A second loss is sparsity. In a full-CI expansion over orthonormal orbitals, with many electrons and many empty orbitals, most pairs of determinants differ in three or more orbitals and do not couple, whereas two generic nonorthogonal determinants have $m=0$. Applied pair by pair, the theorem spends one decomposition on each pair, and one $M^4$ contraction on each pair with $m\le2$.

## Limiting cases

**Orthonormal orbitals.** Let all $a_i$ and $b_j$ be drawn from one orthonormal set. Then $S_{ij}=1$ if $a_i=b_j$ and zero otherwise. Choose $U$ and $V$ as permutation matrices that move the common orbitals to the same leading positions. Then $U^\dagger SV$ is diagonal with $s_i=1$ for the common orbitals and $s_i=0$ for the rest, $m$ is the number of differing orbitals, and $\tilde S=\eta=\pm1$ is the sign of the reordering to maximal coincidence. With $W=\sum_{c}|c\rangle\langle c|$ over the common orbitals $c$, the table gives

- $m=0$: $\eta\big[\sum_ch_{cc}+\tfrac12\sum_{cc'}\langle cc'\|cc'\rangle\big]$,
- $m=1$, $p$ in $A$ and $r$ in $B$: $\eta\big[h_{pr}+\sum_c\langle pc\|rc\rangle\big]$,
- $m=2$, $p,q$ in $A$ and $r,s$ in $B$: $\eta\,\langle pq\|rs\rangle$,

which are the Slater–Condon rules. For example, $A=|0\,1\,2\,3|$ and $B=|1\,0\,4\,5|=-|0\,1\,4\,5|$ give $\langle A|\hat g|B\rangle=-\langle23\|45\rangle$. In the case $m=1$ the term $c=p$ may be added to the sum, since $\langle pp\|rp\rangle=\langle pp|rp\rangle-\langle pp|pr\rangle=0$ by the exchange of electron labels. The bracket is then the element $\langle p|F|r\rangle$ of the Fock operator of $A$, which vanishes if $A$ is an unrestricted or a closed-shell restricted Hartree–Fock solution. This is Brillouin's theorem. For a restricted open-shell solution the element need not vanish for a single spin-orbital replacement. In general the theorem does not carry over to (11) when the other $s_i$ differ from one, because $W$ is then not the density of $A$.

**Two electrons in two overlapping orbitals.** Let $a,b$ be real normalized spatial orbitals with $\langle a|b\rangle=\sigma>0$, and take $A=|a\alpha\;b\beta|$, $B=|b\alpha\;a\beta|$, the two determinants of the Heitler–London function. Each spin block is $1\times1$ and equal to $\sigma$, so the orbitals are already paired and $\eta=1$. Equations (4)–(6) give $\langle A|B\rangle=\sigma^2$, $\langle A|\hat h|B\rangle=\sigma h_{ab}+\sigma h_{ba}$, and $\langle A|\hat g|B\rangle=(ab|ba)$, where the exchange part vanishes by spin and the product of spectator overlaps is empty. In the $m=0$ form, $W^\alpha=|b\rangle\langle a|/\sigma$ and $W^\beta=|a\rangle\langle b|/\sigma$. The like-spin terms $G(W^\tau,W^\tau)$ vanish as $I_{ii}$ does, the two unlike-spin terms are equal, and $\tfrac12\sigma^2\cdot2(ab|ba)/\sigma^2=(ab|ba)$. Let $\sigma\to0$ while the two orbitals keep sharing a region of space, as when they approach an s and a p orbital of the same atom. The overlap and the one-electron element then go to zero, and the two-electron element tends to a nonzero exchange integral, which is the row $m=2$. If instead $\sigma\to0$ because the two atoms are pulled apart, the product $ab$ vanishes everywhere and $(ab|ba)$ goes to zero as well; the row $m=2$ allows a nonzero element but does not guarantee one. The rows of the table join continuously, although $W$ diverges on the way.

## Small singular values

In floating-point arithmetic a vanishing singular value usually comes out as a small rounding residue, and the table requires a decision. Let one singular value be small, $s_z=\varepsilon$. Let $\tilde S'$ and $W'$ be defined by (7) with $z$ left out, and let $P=|\tilde b_z\rangle\langle\tilde a_z|$. Split the sums (5) and (6) into terms that omit $z$ from the product and terms that keep the factor $\varepsilon$. In (6), the pairs containing $z$ give $\tilde S'\sum_{i\ne z}I_{zi}/s_i$, and the pairs without $z$ give $\varepsilon\tilde S'\sum_{i<j;\,i,j\ne z}I_{ij}/(s_is_j)$. Hence, exactly,

$$\langle A|B\rangle=\varepsilon\tilde S',\quad\langle A|\hat h|B\rangle=\tilde S'\big[\operatorname{tr}hP+\varepsilon\operatorname{tr}hW'\big],\quad\langle A|\hat g|B\rangle=\tilde S'\big[G(P,W')+\tfrac{\varepsilon}{2}G(W',W')\big].\tag{15}$$

Treating $\varepsilon$ as zero drops the terms proportional to $\varepsilon$. Treating it as nonzero is exact in principle but unstable for $\hat g$. With $W=W'+P/\varepsilon$ and $\tilde S=\varepsilon\tilde S'$, the expression $\tfrac12\tilde SG(W,W)$ contains $\tilde S'G(P,P)/(2\varepsilon)$. This term is zero, but (14) computes it as the difference of a Coulomb and an exchange number, each of size $1/\varepsilon$. A relative rounding error $u$ leaves an absolute error of order $u/\varepsilon$. The two errors, $\varepsilon$ and $u/\varepsilon$, are equal near $\varepsilon\sim\sqrt u$, which is about $10^{-8}$ in double precision.

The numerical check below shows both laws on a random model with singular values $0.9$, $0.7$, $0.5$ and $\varepsilon$. The absolute errors in $\langle A|\hat g|B\rangle$ are

| $\varepsilon$ | Eq. (6) | as zero | dividing |
|---|---|---|---|
| $10^{-4}$ | $3\times10^{-14}$ | $4.94\times10^{-4}$ | $8\times10^{-12}$ |
| $10^{-6}$ | $4\times10^{-15}$ | $4.94\times10^{-6}$ | $3\times10^{-9}$ |
| $10^{-12}$ | $5\times10^{-15}$ | $4.95\times10^{-12}$ | $3\times10^{-3}$ |

The third column is $4.94\,\varepsilon$, with rounding visible in the last digit of the last row. The fourth column is rounding noise; it follows $1/\varepsilon$ in trend and not digit by digit. The division-free formula is accurate throughout. Equation (15) is the same formula regrouped, needs no sharp threshold, and costs one Coulomb and exchange build with $W'$. A threshold, if one is used, should be applied after each set has been orthonormalized within itself, because the nonzero $s_i$ scale with the norms of the orbitals and have a fixed scale $0\le s_i\le1$ only for orthonormal sets.

The cost bound of part (c) is proved, the Slater–Condon rules are recovered as a limit, and the division-free formulas are shown to stay accurate for small singular values. What remains is to use the matrix elements in nonorthogonal configuration interaction, work through LiF, and describe the numerical check.
